Dear colleague,

The static second hyperpolarisability of a one-electron ion of nuclear charge $Z$ in its ground state is $\gamma_{zzzz}=10665/(8Z^{10})$ in atomic units, and the wavefunction through second order in the field suffices to obtain it. Below I derive this for you from the Schr\"odinger equation, find the other tensor components and the induced dipole moment, and evaluate the result for Li$^{2+}$.

\paragraph{Premises and conventions.}
I take one nonrelativistic electron, without spin-dependent interactions, bound to a point nucleus that is infinitely heavy and held at the origin. The applied electric field $\mathbf F$ is uniform and static. Its potential is zero at the origin, and dipole moments refer to the origin, so the nucleus contributes neither to the coupling energy nor to the dipole moment. I use atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, in which the unit of length is the Bohr radius $a_0$, the unit of energy is the hartree $E_h$, and the unit of field is $E_h/(ea_0)$. The electron has charge $-1$, its dipole operator is $-\mathbf r$, and the Hamiltonian is
\begin{equation}
H=-\frac12\nabla^2-\frac{Z}{r}+\mathbf F\cdot\mathbf r .
\label{eq:H}
\end{equation}

The term $\mathbf F\cdot\mathbf r$ has no lower bound, so I must tell you what I mean by the energy in the field. I mean the Rayleigh--Schr\"odinger series that starts from the field-free ground state, read as a formal power series. Each expansion in the field below is a statement about coefficients, and convergence is not among my premises. The response tensors are defined in the Taylor convention,
\begin{equation}
\begin{aligned}
E(\mathbf F)={}&E_0-\mu^{(0)}_iF_i-\frac12\alpha_{ij}F_iF_j-\frac16\beta_{ijk}F_iF_jF_k\\
&-\frac1{24}\gamma_{ijkl}F_iF_jF_kF_l-\cdots ,
\end{aligned}
\label{eq:taylor}
\end{equation}
where repeated Cartesian indices are summed and each tensor is symmetric in its indices. Thus $\gamma_{ijkl}$ is minus the fourth derivative of the energy with respect to the field components at zero field.

\paragraph{Removing the nuclear charge.}
Choose the $z$ axis along the field, and let $\theta$ be the polar angle. The substitution $\boldsymbol\rho=Z\mathbf r$ multiplies both the kinetic and the Coulomb term by $Z^2$ and divides the field term by $Z$. Hence
\begin{equation}
H=Z^2\,(h_0+fv),\qquad h_0=-\frac12\nabla_\rho^2-\frac1\rho,\qquad v=\rho\cos\theta,\qquad f=\frac{F}{Z^3}.
\label{eq:scale}
\end{equation}
Neither $h_0$ nor $v$ contains $Z$. If I write the eigenvalue of $h_0+fv$ as $\sum_n\epsilon_nf^n$, the coefficients $\epsilon_n$ are pure numbers, and
\begin{equation}
E=Z^2\sum_{n\ge0}\epsilon_nf^n=\sum_{n\ge0}\epsilon_n\,Z^{2-3n}F^n .
\label{eq:Escale}
\end{equation}
The second-order energy therefore scales as $Z^{-4}$ and the fourth-order energy as $Z^{-10}$. What remains is to calculate $\epsilon_2$ and $\epsilon_4$.

The ground state of $h_0$ is the hydrogen $1s$ state, which is nondegenerate and separated by a gap from the rest of the spectrum:
\begin{equation}
\psi_0=\frac{e^{-\rho}}{\sqrt\pi},\qquad \epsilon_0=-\frac12 .
\end{equation}
I write $\langle A\rangle_0=\int\psi_0^2A\,d^3\rho$ for the average of a function $A$ in this state. Since $\psi_0$ is spherical, the average of a radial function times an angular function is the product of their separate averages. Euler's integral for the factorial gives the radial moments,
\begin{equation}
\langle\rho^k\rangle_0=4\int_0^\infty\rho^{k+2}e^{-2\rho}\,d\rho=\frac{(k+2)!}{2^{k+1}},
\label{eq:moments}
\end{equation}
of which you will need the following:
\begin{equation}
\begin{aligned}
\langle\rho^2\rangle_0&=3, & \langle\rho^3\rangle_0&=\frac{15}{2}, & \langle\rho^4\rangle_0&=\frac{45}{2},\\
\langle\rho^5\rangle_0&=\frac{315}{4}, & \langle\rho^6\rangle_0&=315, & \langle\rho^7\rangle_0&=\frac{2835}{2}.
\end{aligned}
\label{eq:table}
\end{equation}
For the angles I use the Legendre polynomials $P_l=P_l(\cos\theta)$. The average of $P_lP_{l'}$ over the sphere is $\delta_{ll'}/(2l+1)$, and therefore
\begin{equation}
\cos^2\theta=\frac13+\frac23P_2,\qquad \langle\cos^2\theta\rangle_0=\frac13,\qquad \langle P_2\cos^2\theta\rangle_0=\frac{2}{15}.
\label{eq:angles}
\end{equation}

\paragraph{The perturbation equations.}
Expand the wavefunction as $\psi=\sum_nf^n\psi_n$ and impose intermediate normalisation, $\langle\psi_0|\psi_n\rangle=0$ for $n\ge1$. Define $L=h_0-\epsilon_0$, a self-adjoint operator with $L\psi_0=0$. Collecting the coefficient of $f^n$ in the eigenvalue equation gives
\begin{equation}
L\psi_n=-v\psi_{n-1}+\sum_{m=1}^{n}\epsilon_m\psi_{n-m},\qquad n\ge1 .
\label{eq:hier}
\end{equation}
Take the scalar product with $\psi_0$. The left side vanishes because $L$ is self-adjoint, and the normalisation removes every term of the sum except $m=n$. This leaves
\begin{equation}
\epsilon_n=\langle\psi_0|v|\psi_{n-1}\rangle .
\label{eq:en}
\end{equation}
With this value of $\epsilon_n$ the right side of \eqref{eq:hier} is orthogonal to $\psi_0$. Because the ground state is nondegenerate and isolated, $L$ has an inverse on the square-integrable functions orthogonal to $\psi_0$. The lower orders thus determine $\epsilon_n$ and $\psi_n$ uniquely, and a regular, normalisable solution found by a trial form is the solution once it satisfies the normalisation condition.

The reflection $z\to-z$ changes the sign of $v$ and leaves $L$ and $\psi_0$ unchanged. Reflecting the wavefunction and reversing $f$ at the same time therefore produces a solution of the same equations with the same normalisation. By uniqueness, $\psi_n$ has parity $(-1)^n$ under this reflection. For odd $n$ the integrand of \eqref{eq:en} is then odd, so that $\epsilon_1=\epsilon_3=0$, and the first three equations become
\begin{equation}
L\psi_1=-v\psi_0,\qquad L\psi_2=-v\psi_1+\epsilon_2\psi_0,\qquad L\psi_3=-v\psi_2+\epsilon_2\psi_1 .
\label{eq:three}
\end{equation}

According to \eqref{eq:en}, $\epsilon_4$ contains $\psi_3$, but I can eliminate that function. I replace $v\psi_0$ by $-L\psi_1$, move $L$ to the other side of the scalar product, and insert the third of equations \eqref{eq:three}:
\begin{equation}
\begin{aligned}
\epsilon_4&=\langle v\psi_0|\psi_3\rangle=-\langle L\psi_1|\psi_3\rangle=-\langle\psi_1|L\psi_3\rangle\\
&=\langle\psi_1|v|\psi_2\rangle-\epsilon_2\langle\psi_1|\psi_1\rangle .
\end{aligned}
\label{eq:e4}
\end{equation}
This proves that $\psi_1$ and $\psi_2$ suffice for the fourth-order energy.

\paragraph{Reduction to polynomials.}
Write $\psi_n=g_n\psi_0$, which is possible because $\psi_0$ has no nodes. The gradient of $\psi_0$ is $-\psi_0$ times the radial unit vector. The product rule for the Laplacian, together with $L\psi_0=0$, then gives for a function $g$
\begin{equation}
L(g\psi_0)=\psi_0\,Dg,\qquad Dg=-\frac12\nabla_\rho^2g+\frac{\partial g}{\partial\rho}.
\end{equation}
The Laplacian of $\rho^kP_l$ is $[k(k+1)-l(l+1)]\rho^{k-2}P_l$, so that
\begin{equation}
D(\rho^kP_l)=\left[k\rho^{k-1}-\frac{k(k+1)-l(l+1)}{2}\,\rho^{k-2}\right]P_l .
\label{eq:rule}
\end{equation}
The operator $D$ preserves $l$ and lowers the power of $\rho$ by one or by two. For a polynomial source I can therefore treat each $l$ separately and match coefficients from the highest power downwards. The functions $g_n\psi_0$ found in this way below are bounded, have bounded gradients and decay exponentially. The surface terms in Green's identity vanish for them both at the origin and at infinity, as the transfer of $L$ in \eqref{eq:e4} requires.

\paragraph{First order.}
The first of equations \eqref{eq:three} reads $Dg_1=-\rho P_1$. Rule \eqref{eq:rule} gives $D(\rho P_1)=P_1$ and $D(\rho^2P_1)=(2\rho-2)P_1$. For the trial form $g_1=(b_1\rho+b_2\rho^2)P_1$, the terms linear in $\rho$ require $2b_2=-1$, and the constant terms require $b_1-2b_2=0$. Hence
\begin{equation}
g_1=-\left(\rho+\frac{\rho^2}{2}\right)\cos\theta .
\label{eq:g1}
\end{equation}
Its angular average is zero, so the normalisation condition holds. The product $vg_1$ occurs repeatedly, and I give its radial part a name:
\begin{equation}
vg_1=-s\cos^2\theta,\qquad s=\rho^2+\frac{\rho^3}{2}.
\label{eq:s}
\end{equation}
Equations \eqref{eq:en}, \eqref{eq:table} and \eqref{eq:angles} now give the second-order energy,
\begin{equation}
\epsilon_2=\langle vg_1\rangle_0=-\frac13\langle s\rangle_0=-\frac13\left(3+\frac{15}{4}\right)=-\frac94 .
\label{eq:e2}
\end{equation}
The same moments give the squared norm that enters \eqref{eq:e4},
\begin{equation}
\langle\psi_1|\psi_1\rangle=\frac13\left\langle\rho^2+\rho^3+\frac{\rho^4}{4}\right\rangle_0=\frac13\left(3+\frac{15}{2}+\frac{45}{8}\right)=\frac{43}{8}.
\label{eq:norm}
\end{equation}

\paragraph{Second order.}
The second of equations \eqref{eq:three} reads $Dg_2=s\cos^2\theta+\epsilon_2$. By \eqref{eq:angles} its source has a part with $l=0$ and a part with $l=2$. I therefore put $g_2=u(\rho)+w(\rho)P_2$ and obtain two independent equations,
\begin{equation}
Du=\frac{\rho^3}{6}+\frac{\rho^2}{3}+\epsilon_2,\qquad D(wP_2)=\left(\frac{\rho^3}{3}+\frac{2\rho^2}{3}\right)P_2 .
\label{eq:uw}
\end{equation}

For the spherical part take $u=c_0+c_2\rho^2+c_3\rho^3+c_4\rho^4$. A linear term is absent because $D\rho=1-1/\rho$ would introduce a term in $1/\rho$ that the source lacks. Rule \eqref{eq:rule} sends a constant to zero and gives
\begin{equation}
D\rho^2=2\rho-3,\qquad D\rho^3=3\rho^2-6\rho,\qquad D\rho^4=4\rho^3-10\rho^2 .
\end{equation}
Matching the powers from $\rho^3$ down to $\rho^0$ yields
\begin{equation}
4c_4=\frac16,\qquad 3c_3-10c_4=\frac13,\qquad 2c_2-6c_3=0,\qquad -3c_2=\epsilon_2 .
\end{equation}
The first three conditions give $c_4=1/24$, $c_3=1/4$ and $c_2=3/4$. The fourth then demands $\epsilon_2=-9/4$, which reproduces \eqref{eq:e2} without an integration. The constant $c_0$ is fixed by the normalisation $\langle g_2\rangle_0=0$. Since $P_2$ averages to zero, this means $\langle u\rangle_0=0$, or
\begin{equation}
c_0=-\left(\frac34\cdot3+\frac14\cdot\frac{15}{2}+\frac1{24}\cdot\frac{45}{2}\right)=-\frac{81}{16}.
\end{equation}

For the part with $l=2$ take $w=d_2\rho^2+d_3\rho^3+d_4\rho^4$. Rule \eqref{eq:rule} now gives
\begin{equation}
\begin{aligned}
D(\rho^2P_2)&=2\rho\,P_2,\\
D(\rho^3P_2)&=(3\rho^2-3\rho)P_2,\\
D(\rho^4P_2)&=(4\rho^3-7\rho^2)P_2 ,
\end{aligned}
\end{equation}
and comparison with \eqref{eq:uw} yields
\begin{equation}
4d_4=\frac13,\qquad 3d_3-7d_4=\frac23,\qquad 2d_2-3d_3=0 .
\end{equation}
Solving in this order, you find $d_4=1/12$, $d_3=5/12$ and $d_2=5/8$. The two radial functions of $g_2$ are thus
\begin{equation}
u=-\frac{81}{16}+\frac34\rho^2+\frac14\rho^3+\frac1{24}\rho^4,\qquad w=\frac58\rho^2+\frac5{12}\rho^3+\frac1{12}\rho^4 .
\label{eq:g2}
\end{equation}

\paragraph{The fourth-order energy.}
With \eqref{eq:s} and the angular averages \eqref{eq:angles}, the remaining matrix element in \eqref{eq:e4} separates into two radial averages,
\begin{equation}
\langle\psi_1|v|\psi_2\rangle=-\left\langle s\cos^2\theta\,(u+wP_2)\right\rangle_0=-\frac13\langle su\rangle_0-\frac2{15}\langle sw\rangle_0 .
\label{eq:M}
\end{equation}
Both are combinations of $\langle s\rho^k\rangle_0=\langle\rho^{k+2}\rangle_0+\frac12\langle\rho^{k+3}\rangle_0$, and the moments \eqref{eq:table} give
\begin{equation}
\langle s\rangle_0=\frac{27}{4},\qquad \langle s\rho^2\rangle_0=\frac{495}{8},\qquad \langle s\rho^3\rangle_0=\frac{945}{4},\qquad \langle s\rho^4\rangle_0=\frac{4095}{4}.
\end{equation}
Inserting the coefficients of \eqref{eq:g2}, I obtain
\begin{equation}
\begin{aligned}
\langle su\rangle_0&=-\frac{81}{16}\cdot\frac{27}{4}+\frac34\cdot\frac{495}{8}+\frac14\cdot\frac{945}{4}+\frac1{24}\cdot\frac{4095}{4}=\frac{7293}{64},\\
\langle sw\rangle_0&=\frac58\cdot\frac{495}{8}+\frac5{12}\cdot\frac{945}{4}+\frac1{12}\cdot\frac{4095}{4}=\frac{14235}{64}.
\end{aligned}
\end{equation}
Equation \eqref{eq:M} becomes
\begin{equation}
\langle\psi_1|v|\psi_2\rangle=-\frac{2431}{64}-\frac{1898}{64}=-\frac{4329}{64}.
\end{equation}
The second term of \eqref{eq:e4} is positive, because $\epsilon_2$ is negative. With \eqref{eq:e2} and \eqref{eq:norm} the sum is
\begin{equation}
\epsilon_4=-\frac{4329}{64}+\frac94\cdot\frac{43}{8}=-\frac{3555}{64}.
\label{eq:e4value}
\end{equation}
Restoring the nuclear charge through \eqref{eq:Escale} gives the energy through fourth order,
\begin{equation}
E=-\frac{Z^2}{2}-\frac94\,\frac{F^2}{Z^4}-\frac{3555}{64}\,\frac{F^4}{Z^{10}}-\cdots .
\label{eq:E}
\end{equation}

\paragraph{A check through the third-order function.}
You can confirm \eqref{eq:e4value} without the elimination made in \eqref{eq:e4}. The third of equations \eqref{eq:three} reads $Dg_3=-vg_2+\epsilon_2g_1$. Since $P_1P_2=\frac25P_1+\frac35P_3$, its solution has the form $g_3=p(\rho)P_1+q(\rho)P_3$, with
\begin{equation}
\begin{aligned}
D(pP_1)&=\left(\frac{117}{16}\rho+\frac98\rho^2-\rho^3-\frac5{12}\rho^4-\frac3{40}\rho^5\right)P_1,\\
D(qP_3)&=-\left(\frac38\rho^3+\frac14\rho^4+\frac1{20}\rho^5\right)P_3 .
\end{aligned}
\end{equation}
Matching powers downwards with \eqref{eq:rule}, as before, gives
\begin{equation}
\begin{aligned}
p&=-\left(\frac{25}{16}\rho+\frac{25}{32}\rho^2+\frac{71}{40}\rho^3+\frac{43}{60}\rho^4+\frac2{15}\rho^5+\frac1{80}\rho^6\right),\\
q&=-\left(\frac7{20}\rho^3+\frac{21}{80}\rho^4+\frac3{40}\rho^5+\frac1{120}\rho^6\right).
\end{aligned}
\end{equation}
The part with $P_3$ drops out of \eqref{eq:en} by orthogonality to $P_1$. What remains is $\epsilon_4=\frac13\langle\rho p\rangle_0$, and the moments \eqref{eq:table} turn it into
\begin{equation}
\epsilon_4=-\frac13\left(\frac{75}{16}+\frac{375}{64}+\frac{639}{16}+\frac{903}{16}+42+\frac{567}{32}\right)=-\frac{3555}{64},
\end{equation}
in agreement with \eqref{eq:e4value}.

\paragraph{The tensors.}
The field-free Hamiltonian and its ground state are invariant under rotations, so my choice of the $z$ axis was arbitrary. Equation \eqref{eq:E} therefore holds for any direction of the field, with $F^2=F_x^2+F_y^2+F_z^2$. It has no term of first or third degree, so the permanent dipole moment and the first hyperpolarisability in \eqref{eq:taylor} vanish. For a field along $z$, the quadratic and quartic terms of \eqref{eq:taylor} are $-\alpha_{zz}F^2/2$ and $-\gamma_{zzzz}F^4/24$. Comparison with \eqref{eq:E} gives the polarisability and the result I set out to prove:
\begin{equation}
\alpha\equiv\alpha_{zz}=-\frac{2\epsilon_2}{Z^4}=\frac{9}{2Z^4},\qquad
\gamma\equiv\gamma_{zzzz}=-\frac{24\epsilon_4}{Z^{10}}=\frac{10665}{8Z^{10}}.
\label{eq:result}
\end{equation}

For a general direction the quartic term is $-\gamma(\mathbf F\cdot\mathbf F)^2/24$. In the fourth derivative of $(\mathbf F\cdot\mathbf F)^2$ with respect to $F_i$, $F_j$, $F_k$ and $F_l$, each of the three ways of pairing the four indices occurs eight times. Consequently
\begin{equation}
\gamma_{ijkl}=\frac{\gamma}{3}\left(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}\right),\qquad
\gamma_{xxzz}=\frac{\gamma}{3}=\frac{3555}{8Z^{10}}.
\label{eq:tensor}
\end{equation}
A component in which some index occurs an odd number of times is zero. Equations \eqref{eq:result} and \eqref{eq:tensor} hold under the premises stated at the start: one nonrelativistic electron in the ground state of a fixed point nucleus, a uniform static field, and response tensors defined as coefficients at zero field.

\paragraph{The induced dipole moment.}
To express the result as a moment induced by your field, I calculate the expectation value $\mu_z=-\langle\psi|v|\psi\rangle/(Z\langle\psi|\psi\rangle)$. Parity removes the even powers of $f$ from the numerator and the odd powers from the denominator. With \eqref{eq:en} and intermediate normalisation,
\begin{equation}
\begin{aligned}
\frac{\langle\psi|v|\psi\rangle}{\langle\psi|\psi\rangle}
&=\frac{2\epsilon_2f+2\left(\epsilon_4+\langle\psi_1|v|\psi_2\rangle\right)f^3+\cdots}{1+\langle\psi_1|\psi_1\rangle f^2+\cdots}\\
&=2\epsilon_2f+4\epsilon_4f^3+\cdots ,
\end{aligned}
\end{equation}
where the last step uses \eqref{eq:e4}. The transverse components vanish by symmetry about the field axis. Substituting $f=F/Z^3$ and \eqref{eq:result}, I find
\begin{equation}
\boldsymbol\mu=\alpha\,\mathbf F+\frac{\gamma}{6}F^2\,\mathbf F+\cdots ,
\label{eq:dipole}
\end{equation}
which equals $-\partial E/\partial\mathbf F$ through third order. If you define the hyperpolarisability as the plain coefficient of $F^3$ in the dipole moment, your quantity is therefore my $\gamma/6$. Since $\gamma$ is positive, the cubic term adds to the linear one. Their ratio, and the corresponding ratio of the fourth-order energy term $E^{(4)}=-\gamma F^4/24$ to the second-order term $E^{(2)}=-\alpha F^2/2$, are
\begin{equation}
\frac{\gamma F^2}{6\alpha}=\frac{395}{8}f^2,\qquad \frac{E^{(4)}}{E^{(2)}}=\frac{\gamma F^2}{12\alpha}=\frac{395}{16}f^2 .
\label{eq:ratios}
\end{equation}

If you apply a bias field $F$ along $z$ and probe with a second static field, the differential polarisabilities are the derivatives of \eqref{eq:dipole}. Through second order in the bias they are
\begin{equation}
\alpha_\parallel=\frac{\partial\mu_z}{\partial F_z}=\alpha+\frac{\gamma}{2}F^2,\qquad
\alpha_\perp=\frac{\partial\mu_x}{\partial F_x}=\alpha+\frac{\gamma}{6}F^2 .
\label{eq:bias}
\end{equation}
The change along the bias is three times the change across it, which is the ratio of $\gamma_{zzzz}$ to $\gamma_{xxzz}$, and the induced anisotropy is $\alpha_\parallel-\alpha_\perp=\gamma F^2/3$.

\paragraph{Numbers for Li$^{2+}$.}
For this ion $Z=3$, so $\alpha$ is smaller than for hydrogen by the factor $3^4$ and $\gamma$ by the factor $3^{10}$. Under the same premises, \eqref{eq:result} and \eqref{eq:tensor} give, in atomic units,
\begin{equation}
\alpha=0.05556,\qquad \gamma_{zzzz}=0.02258,\qquad \gamma_{xxzz}=0.007526.
\end{equation}
By \eqref{eq:taylor}, the unit of $\alpha$ is an energy divided by the square of a field, $e^2a_0^2/E_h$, and the unit of $\gamma$ is an energy divided by the fourth power of a field, $e^4a_0^4/E_h^3$. In SI units the values are therefore
\begin{equation}
\begin{aligned}
\alpha&=9.160 \times 10^{-43}\ \mathrm{C^2\,m^2\,J^{-1}},\\
\gamma_{zzzz}&=1.408 \times 10^{-66}\ \mathrm{C^4\,m^4\,J^{-3}},\\
\gamma_{xxzz}&=4.692 \times 10^{-67}\ \mathrm{C^4\,m^4\,J^{-3}}.
\end{aligned}
\end{equation}

Take a field of $10$ V/nm at the ion. The atomic unit of field is $514.2$ V/nm, so the scaled field is $f=7.20 \times 10^{-4}$. The second- and fourth-order terms of the energy \eqref{eq:E} are
\begin{equation}
E^{(2)}=-2.86 \times 10^{-4}\ \mathrm{eV},\qquad E^{(4)}=-3.66 \times 10^{-9}\ \mathrm{eV},
\end{equation}
and their ratio is $1.28 \times 10^{-5}$, as \eqref{eq:ratios} requires. At this field the cubic term of the induced dipole moment of Li$^{2+}$ is a fraction $2.56 \times 10^{-5}$ of the linear term, and by \eqref{eq:bias} the ion acquires a relative anisotropy $(\alpha_\parallel-\alpha_\perp)/\alpha=5.12 \times 10^{-5}$.

With best wishes